Dear Anna,

You asked how a small Born charge in boron arsenide enters the phonon scattering that limits heat flow. It does so through a dipole term in the dynamical matrix whose limit at q → 0 depends on the direction of q. That term separates the longitudinal optical (LO) frequency from the transverse (TO) one, and the separation sets a least width for the optical band. Here is the argument as a worked problem.


THE PROBLEM

Take a model crystal with the zinc blende structure and the masses of boron and arsenic.

Given masses: M_B = 10.81 amu, M_As = 74.92 amu.
Compiled elastic constant of BAs at room temperature (Kang 2019): C11 = 285 GPa.
Assumed parameters of the model:
  cubic lattice constant a = 4.8 Å
  Born charge of boron, in units of e: Z = 0.5
  electronic dielectric constant ε∞ = 10
  TO phonon energy at q → 0: ħω_TO = 87 meV

(a) Derive the non-analytic part of the dynamical matrix and the LO-TO splitting.
(b) Calculate the splitting, and show how it changes with Z.
(c) Find the longitudinal acoustic (LA) phonon that can lift a TO phonon to the LO branch in a process a + o → o.
(d) Suppose a made-up reading gives a splitting of 0.6 ± 0.1 meV in another crystal with the same ε∞, a, masses and ω_TO. What is its |Z|?

Since all the answers rest on assumed parameters, they belong to the model.


CONVENTIONS AND PREMISES

I use Gaussian units, with e the elementary charge and Z a pure number. To insert SI values, replace e² by q_e²/(4πε0), where q_e is the charge in coulombs. This gives e² = 1.44 eV nm.

The crystal is an insulator without free carriers, its vibrations are harmonic, and its electrons follow the nuclei adiabatically. The wavelength is long compared with the cell but short compared with the sample. Retardation is left out, which requires cq ≫ ω. The limit q → 0 below is taken within these premises.


SOLUTION

(a) The formula

Let u_ka be the displacement of atom k along the Cartesian direction a, and Ω the volume of the primitive cell. For long waves the energy per cell in a macroscopic field E is

F = ½ Σ u_ka Φ_ka,k'b u_k'b − e Σ E_c Z_k,ca u_ka − ½ Ω Σ E_c χ_cd E_d.

Here Φ holds the force constants at zero macroscopic field, Z_k is the Born charge tensor and χ is the electronic susceptibility. Two derivatives of F give the polarization and the force:

P_c = −(1/Ω) ∂F/∂E_c = (e/Ω) Σ Z_k,ca u_ka + Σ χ_cd E_d
f_ka = −∂F/∂u_ka = −Σ Φ_ka,k'b u_k'b + e Σ E_c Z_k,ca

Without retardation the field has no curl, so E is parallel to q. There is no free charge, so q·(E + 4πP) = 0. With ε = 1 + 4πχ and (q·Z_k)_a = Σ_c q_c Z_k,ca, these two conditions fix the field:

E = −q (4πe/Ω) Σ (q·Z_k')_b u_k'b / (q·ε·q).

Put this into the force. The field then acts as an additional set of force constants. Dividing by √(M_k M_k') turns them into a contribution to the dynamical matrix:

D_NA(ka,k'b) = (4πe²/Ω) (q·Z_k)_a (q·Z_k')_b / [(q·ε·q) √(M_k M_k')].

Numerator and denominator are both quadratic in q. The length of q therefore cancels and its direction stays, which is why the term is called non-analytic at q = 0.

Now use the symmetry of zinc blende. Each atom sits on a site of tetrahedral symmetry, so Z_k and ε are multiples of the unit matrix. A uniform field exerts no net force on a neutral cell, so the Born charges add up to zero: +Z on boron, −Z on arsenic.

The same symmetry makes each 3 × 3 block of Φ at q = 0 a multiple of the unit matrix. A rigid shift of the crystal costs no energy, so one constant K remains, and the restoring force depends on the relative displacement w = u_B − u_As:

M_B ü_B = −K w + eZE
M_As ü_As = +K w − eZE

Divide each equation by its mass and subtract. With the reduced mass μ = M_B M_As/(M_B + M_As),

μ ẅ = −K w + eZE.

If w is perpendicular to q, the field vanishes and ω_TO² = K/μ. This happens for two independent directions. If w is parallel to q, the field is E = −4πeZw/(ε∞Ω), which opposes the displacement and stiffens the mode. Hence

ω_LO² − ω_TO² = 4πZ²e²/(ε∞Ωμ).

Call the right-hand side ω_Z². It contains Z², so the sign of the Born charge drops out.


(b) The numbers

The face-centred cubic lattice has four primitive cells per cube:

Ω = a³/4 = 0.0276 nm³
μ = 9.45 amu
ħ²/μ = 4.42 × 10⁻⁶ eV nm²

Multiply the splitting formula by ħ² to work in energies:

(ħω_Z)² = 4πZ² e² (ħ²/μ)/(ε∞Ω) = 7.24 × 10⁻⁵ eV²
ħω_Z = 8.51 meV

The units are (eV nm)(eV nm²)/nm³ = eV², as they should be. The LO energy follows as

ħω_LO = √[(ħω_TO)² + (ħω_Z)²] = 87.415 meV,

and the splitting is

Δ = ħω_LO − ħω_TO = 0.415 meV.

Notice that Δ is much smaller than ħω_Z. The squares of the frequencies add, and factoring their difference gives

Δ = (ħω_Z)²/(ħω_LO + ħω_TO).

For Z → 0 this tends to Δ₀ = (ħω_Z)²/(2ħω_TO), which is quadratic in Z. The ratio Δ₀/Δ equals 1 + Δ/(2ħω_TO), so at the assumed Z the quadratic estimate is too large by 0.24 percent. With all other parameters held fixed:

|Z|      Δ (meV)      Δ₀ (meV)
0.25     0.104        0.104
0.50     0.415        0.416
1.00     1.649        1.664
2.00     6.421        6.657

Halving a small Born charge thus reduces the splitting to about a quarter.


(c) The acoustic phonon

In the process a + o → o, an acoustic phonon and an optical phonon merge into another optical phonon. Energy conservation demands

ħω_a = ħω_o' − ħω_o ≤ W,

where W is the highest minus the lowest optical phonon energy in the crystal. Both the LO and the TO limit belong to the optical spectrum, so W ≥ Δ whatever the dispersion elsewhere.

To isolate the dipole term, let the optical branches near q = 0 keep their limiting energies. Without the dipole term the three branches coincide there, and no acoustic phonon of nonzero energy can be absorbed between them. With it, a TO phonon can reach the LO branch if the acoustic phonon carries the energy Δ.

Take an LA phonon along [100], with ω_a = v q_a and v = √(C11/ρ). The density follows from the model's cell:

ρ = (M_B + M_As)/Ω = 5150 kg/m³
v = 7440 m/s
q_a = Δ/(ħv) = 0.0848 nm⁻¹
wavelength 2π/q_a = 74.1 nm

Crystal momentum must balance too. Let the initial TO phonon have a wave vector of length q_a along [010]. The final LO phonon then has the wave vector (q_a, q_a, 0), of length √2 q_a. This is less than one hundredth of 2π/a, so the wavelength is long compared with the cell. For the shorter optical wave vector, cq_a/ω_LO = 191, so the condition on retardation holds as well.

These are the conditions of energy and momentum. The scattering rate also contains an anharmonic matrix element, which is not calculated here.


(d) From a splitting back to the Born charge

Write δ for the measured splitting as an energy. Then (ħω_Z)² = δ(2ħω_TO + δ), and the formula of part (a) can be solved for the charge:

|Z| = √[ε∞Ωμ δ(2ħω_TO + δ)/(4πe²ħ²)].

Differentiating the logarithm gives the propagated uncertainty to first order, with the other parameters held fixed:

σ_Z/|Z| = [(ħω_TO + δ)/(2ħω_TO + δ)] σ_δ/δ.

For δ = 0.6 meV and σ_δ = 0.1 meV,

|Z| = 0.60 ± 0.05.

The prefactor in brackets is 0.502, so the relative uncertainty of the charge is about half that of the splitting.


RESULTS

(a) ω_LO² − ω_TO² = 4πZ²e²/(ε∞Ωμ), in Gaussian units.
(b) Δ = 0.415 meV for |Z| = 0.5.
(c) An LA phonon of energy Δ and wavelength 74.1 nm satisfies the conservation laws for TO + LA → LO.
(d) |Z| = 0.60 ± 0.05 for the made-up reading.

For your heat transport question, the link is the inequality W ≥ Δ: the Born charge guarantees an optical bandwidth of at least the LO-TO splitting, and for small Z this guaranteed width falls as Z².

Yours,
Henrik